# Interpixel capacitance and the photon-transfer estimate of electrons per digital number: a numerical check

```python
"""Interpixel capacitance and photon transfer.
Result under test: on a square lattice of nodes with capacitance C0 to ground
and Cc to each of four neighbours, the single-pixel shot variance is F times
the Poisson value, F = 1 - 8*alpha - 4*alpha**2 + ..., while the mean is
unchanged; mean/variance then overestimates electrons per DN by 1/F.
x = Cc/C0; alpha = share of a pixel's signal seen on one nearest neighbour;
g = true electrons per digital number (DN) for a flat field.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse.linalg import splu
from scipy.special import ellipe, ellipk

rng = np.random.default_rng(20240)


def lattice_laplacian(n, periodic):
    """Sum over neighbours of (V_i - V_j) on an n by n lattice."""
    line = sparse.diags([-1.0, 2.0, -1.0], [-1, 0, 1], shape=(n, n)).tolil()
    if periodic:
        line[0, n - 1] = line[n - 1, 0] = -1.0
    else:
        line[0, 0] = line[n - 1, n - 1] = 1.0
    unit = sparse.identity(n)
    return (sparse.kron(unit, line) + sparse.kron(line, unit)).tocsc()


def network_kernel(x, n):
    """Response of a periodic network to unit charge on node (0, 0)."""
    matrix = sparse.identity(n * n) + x * lattice_laplacian(n, True)
    charge = np.zeros(n * n)
    charge[0] = 1.0
    return splu(matrix.tocsc()).solve(charge).reshape(n, n)


def closed_forms(x):
    """Central response, neighbour response and variance factor."""
    a = 1 + 4 * x
    m = (4 * x / a) ** 2
    centre = 2 * ellipk(m) / (np.pi * a)
    side = (a * centre - 1) / (4 * x)
    return centre, side, 2 * ellipe(m) / (np.pi * (1 + 8 * x))


# Closed forms against the solved network, for weak and strong coupling
for x_test in (0.015, 0.2):
    h = network_kernel(x_test, 36)
    centre, side, factor = closed_forms(x_test)
    assert abs(h.sum() - 1) < 1e-11
    assert abs(h[0, 0] - centre) < 1e-11
    assert abs(h[0, 1] - side) < 1e-11
    assert abs((h ** 2).sum() - factor) < 1e-11

# Series coefficients from the network; tolerances allow the next order
x_small = 1e-4
h = network_kernel(x_small, 16)
a_small = h[0, 1]
F_small = (h ** 2).sum()
cov_small = (h * np.roll(h, 1, axis=1)).sum()
coef_alpha = (a_small - x_small) / x_small ** 2
coef_x = (F_small - 1 + 8 * x_small) / x_small ** 2
coef_F = (F_small - 1 + 8 * a_small) / a_small ** 2
coef_gain = (1 / F_small - 1 - 8 * a_small) / a_small ** 2
coef_cov = (cov_small - 2 * a_small) / a_small ** 2
assert abs(coef_alpha + 8) < 0.02
assert abs(coef_x - 60) < 0.08
assert abs(coef_F + 4) < 0.02
assert abs(coef_gain - 68) < 0.1
assert abs(coef_cov + 8) < 0.02

# Open array: interior, edge and corner pixels
n_open = 11
open_matrix = np.eye(n_open ** 2) + x_small * lattice_laplacian(
    n_open, False).toarray()
response = np.linalg.inv(open_matrix)
assert np.allclose(response.sum(axis=1), 1, atol=1e-12)
loss = ((1 - (response ** 2).sum(axis=1)) / a_small).reshape(n_open, n_open)
loss_inner, loss_edge, loss_corner = loss[5, 5], loss[0, 5], loss[0, 0]
assert abs(loss_inner - 8) < 0.02
assert abs(loss_edge - 6) < 0.02
assert abs(loss_corner - 4) < 0.02

# Worked example: chosen, roughly typical parameters
C0_fF, Cc_fF = 40.0, 0.6
lsb_uV = 8.0
N = 5000.0
read_e = 10.0
pitch_um, thick_um, bias_V = 18.0, 100.0, 20.0
wavelength_nm, T_use, T_room = 600.0, 220.0, 293.0
exposure_s, dark_nA_cm2 = 0.1, 1.0
gap_eV, cap_slope_per_V = 1.12, 0.05
qe_true = 0.80
e_fFuV = const.e / 1e-21
x = Cc_fF / C0_fF
centre, alpha, F = closed_forms(x)
h = network_kernel(x, 24)
neighbour_cov = (h * np.roll(h, 1, axis=1)).sum()
uV_per_e = e_fFuV / C0_fF
g = lsb_uV / uV_per_e
g_est = g / F

# Simulated photon transfer through the physical capacitance matrix
size, pairs, margin = 180, 40, 5
cap_matrix = (C0_fF * sparse.identity(size ** 2)
              + Cc_fF * lattice_laplacian(size, False)).tocsc()
network = splu(cap_matrix)
pixel_mean = N * (1 + 0.01 * rng.standard_normal((size, size)))
offset_DN = 1000.0


def digital_frame(electrons):
    volts = network.solve(e_fFuV * electrons.ravel().astype(float))
    noise = read_e / g * rng.standard_normal((size, size))
    frame = np.rint(offset_DN + volts.reshape(size, size) / lsb_uV + noise)
    return frame[margin:-margin, margin:-margin]


def covariance(d, dy, dx):
    """Covariance of one frame, from differences d of frame pairs."""
    rows, cols = d.shape[1:]
    first = d[:, :rows - dy, max(0, -dx):cols - max(0, dx)]
    second = d[:, dy:, max(0, dx):cols - max(0, -dx)]
    return np.mean(first * second) / 2


light_diff, dark_diff, light_means, dark_means = [], [], [], []
no_charge = np.zeros((size, size))
for _ in range(pairs):
    f1 = digital_frame(rng.poisson(pixel_mean))
    f2 = digital_frame(rng.poisson(pixel_mean))
    d1, d2 = digital_frame(no_charge), digital_frame(no_charge)
    light_diff.append(f1 - f2 - np.mean(f1 - f2))
    dark_diff.append(d1 - d2 - np.mean(d1 - d2))
    light_means.append((f1.mean() + f2.mean()) / 2)
    dark_means.append((d1.mean() + d2.mean()) / 2)
light_diff, dark_diff = np.array(light_diff), np.array(dark_diff)
mean_DN = np.mean(light_means) - np.mean(dark_means)
var_DN = covariance(light_diff, 0, 0) - covariance(dark_diff, 0, 0)
near_cov = (covariance(light_diff, 0, 1) + covariance(light_diff, 1, 0)) / 2
lags = [(0, 1), (1, 0), (1, 1), (1, -1), (0, 2), (2, 0)]
full_var = var_DN + 2 * sum(covariance(light_diff, *lag) for lag in lags)
g_sim = mean_DN / var_DN
g_corrected = mean_DN / full_var
cov_sim = near_cov * g / mean_DN
# Sampling errors: about 0.12 % (variance), 0.45 % (sum over lags)
assert abs(mean_DN * g / N - 1) < 0.001
assert abs(g_sim / g_est - 1) < 0.006
assert abs(g_corrected / g - 1) < 0.02
assert abs(cov_sim - neighbour_cov) < 0.004

# Diffusion: whole electrons shared at random with the same alpha
shares = [1 - 4 * alpha] + [alpha] * 4
moves = [(0, 0), (0, 1), (0, -1), (1, 0), (-1, 0)]
diffused = []
for _ in range(20):
    parts = rng.multinomial(rng.poisson(N, (150, 150)), shares)
    diffused.append(sum(np.roll(parts[..., i], move, axis=(0, 1))
                        for i, move in enumerate(moves)))
diffused = np.array(diffused, dtype=float)
diffusion_factor = diffused.var() / diffused.mean()
assert abs(diffusion_factor - 1) < 0.012  # sampling error about 0.2 %

# Neglected: pixel boundaries that move with collected charge
field_V_um = bias_V / thick_um


def boundary_shift(dV):
    return dV / (2 * field_V_um)


def potential(px, pz, dV):
    ripple = np.cos(np.pi * px / pitch_um) * np.exp(-np.pi * pz / pitch_um)
    return field_V_um * pz + dV / 2 * ripple


def field_line(z, pos, dV=0.02, step=1e-3):
    slope_x = potential(pos[0] + step, z, dV) - potential(pos[0] - step, z, dV)
    slope_z = potential(pos[0], z + step, dV) - potential(pos[0], z - step, dV)
    return [slope_x / slope_z]


path = solve_ivp(field_line, (0, thick_um), [pitch_um / 2],
                 rtol=1e-8, atol=1e-10, max_step=1.0)
traced_shift = abs(path.y[0, -1] - pitch_um / 2)
assert abs(traced_shift / boundary_shift(0.02) - 1) < 0.01


def feedback_factor(aN):
    return (1 - np.exp(-2 * aN)) / (2 * aN)


steps, N_test, aN_test = 100, 1000.0, 0.2
counts = np.zeros(50000)
for k in range(steps):
    excess = counts - k * N_test / steps
    counts += rng.poisson(N_test / steps * (1 - aN_test / N_test * excess))
# Sampling error about 0.6 %
assert abs(counts.var() / N_test / feedback_factor(aN_test) - 1) < 0.025
area_per_e = 4 * boundary_shift(uV_per_e * 1e-6) / pitch_um
boundary_loss = 1 - feedback_factor(area_per_e * N)

# Neglected: node capacitance that changes with voltage
signal_V = N * uV_per_e * 1e-6


def node_voltage(electrons):
    linear = electrons * uV_per_e * 1e-6
    return brentq(lambda v: v + cap_slope_per_V * v * v / 2 - linear,
                  0, 2 * linear, xtol=1e-16, rtol=1e-14)


slope = (node_voltage(N + 50) - node_voltage(N - 50)) / 100
nonlinear_bias = node_voltage(N) * uV_per_e * 1e-6 / (N * slope ** 2) - 1
nonlinear_rule = 1.5 * cap_slope_per_V * signal_V
assert abs(nonlinear_bias / nonlinear_rule - 1) < 0.02

# Neglected: reset noise, dark charge, rounding, multiplication
node_F = (C0_fF + 4 * Cc_fF) * 1e-15
reset_e = np.sqrt(const.k * T_use * node_F) / const.e
dark_room = (dark_nA_cm2 * 1e-9 * (pitch_um * 1e-4) ** 2
             * exposure_s / const.e)
k_eV = const.k / const.e
dark_use = dark_room * (T_use / T_room) ** 1.5 * np.exp(
    -gap_eV / (2 * k_eV) * (1 / T_use - 1 / T_room))
photon_eV = const.h * const.c / (wavelength_nm * 1e-9) / const.e

print(f"Node capacitance to ground C0: {C0_fF:.1f} fF")
print(f"Coupling capacitance Cc: {Cc_fF:.2f} fF")
print(f"Ratio x = Cc/C0: {x:.4f}")
print(f"Step of one DN at the node: {lsb_uV:.1f} uV")
print(f"Mean charge N: {N:.0f} electrons")
print(f"Flat-field node signal per electron: {uV_per_e:.3f} uV")
print(f"Flat-field node signal: {signal_V * 1e3:.2f} mV")
print(f"Central response: {centre:.5f}")
print(f"Coupling fraction alpha: {alpha:.5f}")
print(f"Eight times alpha: {8 * alpha:.4f}")
print(f"Variance factor F, closed form: {F:.5f}")
print(f"F to first order in alpha: {1 - 8 * alpha:.5f}")
print(f"F to second order in alpha: {1 - 8*alpha - 4*alpha**2:.5f}")
print(f"F, nearest-neighbour kernel: {1 - 8*alpha + 20*alpha**2:.5f}")
print(f"Network coefficient of alpha^2 in F: {coef_F:.3f}")
print(f"Network coefficient of alpha^2 in 1/F: {coef_gain:.3f}")
print(f"Loss/alpha, interior pixel: {loss_inner:.3f}")
print(f"Loss/alpha, edge pixel: {loss_edge:.3f}")
print(f"Loss/alpha, corner pixel: {loss_corner:.3f}")
print(f"Poisson variance: {N / g**2:.1f} DN^2")
print(f"Coupled shot variance: {N * F / g**2:.1f} DN^2")
print(f"True g: {g:.4f} electrons/DN")
print(f"Photon-transfer g, predicted: {g_est:.4f} electrons/DN")
print(f"Overestimate of g: {100 * (1 / F - 1):.2f} %")
print(f"Simulated mean signal: {mean_DN:.1f} DN")
print(f"Simulated shot variance: {var_DN:.1f} DN^2")
print(f"Photon-transfer g, simulated: {g_sim:.4f} electrons/DN")
print(f"Simulated g with covariances: {g_corrected:.4f} electrons/DN")
print(f"Neighbour covariance/Poisson, network: {neighbour_cov:.5f}")
print(f"Neighbour covariance/Poisson, simulated: {cov_sim:.5f}")
print(f"Variance/mean with diffusion, simulated: {diffusion_factor:.4f}")
print(f"True quantum efficiency (chosen): {qe_true:.3f}")
print(f"Apparent quantum efficiency: {qe_true / F:.3f}")
print(f"True read noise (chosen): {read_e:.2f} electrons")
print(f"Apparent read noise: {read_e / F:.2f} electrons")
print(f"Pixel pitch: {pitch_um:.0f} um; thickness: {thick_um:.0f} um")
print(f"Bias: {bias_V:.0f} V; drift field: {field_V_um * 10:.1f} kV/cm")
print(f"Boundary area loss per electron (rough estimate): {area_per_e:.2e}")
print(f"Variance loss, moving boundaries (rough): {100 * boundary_loss:.2f} %")
print(f"Capacitance slope (chosen): {100 * cap_slope_per_V:.1f} %/V")
print(f"Bias from that slope vs zero-signal g: {100 * nonlinear_bias:.3f} %")
print(f"Read variance/Poisson variance: {100 * read_e**2 / N:.2f} %")
print(f"Rounding variance/Poisson: {100 * g**2 / 12 / N:.4f} %")
print(f"Reset noise at {T_use:.0f} K: {reset_e:.1f} electrons")
print(f"Poisson noise: {np.sqrt(N):.1f} electrons")
print(f"Dark current at {T_room:.0f} K (chosen): {dark_nA_cm2:.1f} nA/cm2")
print(f"Exposure: {exposure_s:.2f} s; gap used: {gap_eV:.2f} eV")
print(f"Dark charge at {T_room:.0f} K: {dark_room:.0f} electrons")
print(f"Dark charge at {T_use:.0f} K: {dark_use:.2f} electrons")
print(f"Photon energy at {wavelength_nm:.0f} nm: {photon_eV:.3f} eV")
print("success")
```

It prints:

```
Node capacitance to ground C0: 40.0 fF
Coupling capacitance Cc: 0.60 fF
Ratio x = Cc/C0: 0.0150
Step of one DN at the node: 8.0 uV
Mean charge N: 5000 electrons
Flat-field node signal per electron: 4.005 uV
Flat-field node signal: 20.03 mV
Central response: 0.94415
Coupling fraction alpha: 0.01337
Eight times alpha: 0.1070
Variance factor F, closed form: 0.89214
F to first order in alpha: 0.89301
F to second order in alpha: 0.89229
F, nearest-neighbour kernel: 0.89658
Network coefficient of alpha^2 in F: -4.006
Network coefficient of alpha^2 in 1/F: 68.063
Loss/alpha, interior pixel: 8.000
Loss/alpha, edge pixel: 6.001
Loss/alpha, corner pixel: 4.001
Poisson variance: 1253.4 DN^2
Coupled shot variance: 1118.2 DN^2
True g: 1.9973 electrons/DN
Photon-transfer g, predicted: 2.2388 electrons/DN
Overestimate of g: 12.09 %
Simulated mean signal: 2503.3 DN
Simulated shot variance: 1116.1 DN^2
Photon-transfer g, simulated: 2.2429 electrons/DN
Simulated g with covariances: 2.0138 electrons/DN
Neighbour covariance/Poisson, network: 0.02528
Neighbour covariance/Poisson, simulated: 0.02482
Variance/mean with diffusion, simulated: 0.9981
True quantum efficiency (chosen): 0.800
Apparent quantum efficiency: 0.897
True read noise (chosen): 10.00 electrons
Apparent read noise: 11.21 electrons
Pixel pitch: 18 um; thickness: 100 um
Bias: 20 V; drift field: 2.0 kV/cm
Boundary area loss per electron (rough estimate): 2.23e-06
Variance loss, moving boundaries (rough): 1.10 %
Capacitance slope (chosen): 5.0 %/V
Bias from that slope vs zero-signal g: 0.150 %
Read variance/Poisson variance: 2.00 %
Rounding variance/Poisson: 0.0066 %
Reset noise at 220 K: 70.8 electrons
Poisson noise: 70.7 electrons
Dark current at 293 K (chosen): 1.0 nA/cm2
Exposure: 0.10 s; gap used: 1.12 eV
Dark charge at 293 K: 2022 electrons
Dark charge at 220 K: 0.84 electrons
Photon energy at 600 nm: 2.066 eV
success
```
